# Acoustic-Phonon Mobility of One Subband and Its Effective Confinement Width, part 2

A gate field holds electrons against an insulator at \(z=0\). They move freely in the plane, and thermal lattice vibrations limit their mobility \(\mu\). Formulas are in SI units; \(m_0\) is the free-electron mass and \(-e\) the electron charge.

The lattice displacement \(\mathbf s\) shifts the band edge by \(D\,\nabla\cdot\mathbf s\), where \(D\) is the deformation potential. The medium has density \(\rho\) and longitudinal sound speed \(u\). The in-plane mass is \(m\), the mass across the interface \(m_z\), the area \(A\), and the in-plane wavevector \(k\). The in-plane energy \(E\) is measured from the subband bottom, and \(f_0\) is the equilibrium occupation, with Fermi level \(E_F\).

The real envelope \(\psi(z)\) has density \(n=\psi^2\) and effective width \(W=1/\int\psi^4dz\). For one subband, bulk longitudinal phonons, equipartition and quasi-elastic, unscreened scattering, the simple model gives

\[
\frac1\tau=\frac{mD^2k_BT}{\hbar^3\rho u^2W},\qquad \mu=\frac{e\tau}m.
\]

For a transition between subbands, \(1/W\) is replaced by \(1/W_{12}=\int\psi_1^2\psi_2^2dz\).

A phonon of wavevector \(\mathbf Q\), with in-plane magnitude \(q\) and component \(q_z\) across the interface, has the overlap

\[
I(q_z)=\int\psi^2(z)e^{iq_zz}dz .
\]

A collision through in-plane angle \(\theta\) at fixed energy removes the fraction \(1-\cos\theta\) of the forward momentum.

In a uniform field \(F\) with a hard wall at \(z=0\), the potential energy is \(eFz\). The trial envelope is

\[
\psi=\sqrt{\frac{b^3}2}\,z\,e^{-bz/2},
\]

with \(\langle z\rangle=3/b\). Its energy and the minimizing \(b\) are

\[
E(b)=\frac{\hbar^2b^2}{8m_z}+\frac{3eF}b,\qquad b^3=\frac{12m_zeF}{\hbar^2},
\]

and its width is \(W=\frac{16}{3b}\). At fixed \(D\), the mobility varies as \(F^{-1/3}T^{-1}\).

### Numbers for a silicon channel

Take the lowest subband of a (100) silicon n-channel. Its two equivalent valleys have isotropic in-plane mass \(0.19\,m_0\) and \(m_z=0.92\,m_0\). Other rough typical inputs are \(F=0.5\) MV/cm, \(T=300\) K, \(D=12\) eV, \(\rho=2330\) kg/m³ and \(u=9000\) m/s.

With \(\hbar^2/m_0=0.0762\) eV nm² and \(eF=0.050\) eV/nm,

\[
b^3=\frac{12(0.92)(0.050)}{0.0762}\,{\rm nm^{-3}},\qquad
b=1.935\ {\rm nm^{-1}},\qquad W=\frac{16}{3(1.935)}=2.76\ {\rm nm}.
\]

The mean distance from the wall is 1.55 nm, a different length. In SI units,

\[
\frac1\tau=
\frac{(1.731\times10^{-31})(1.923\times10^{-18})^2(4.142\times10^{-21})}
{(1.055\times10^{-34})^3(2330)(9000)^2(2.756\times10^{-9})},
\]

so \(\tau=0.230\) ps and

\[
\mu=\frac{(1.602\times10^{-19})(0.2302\times10^{-12})}{1.731\times10^{-31}}
=0.213\ {\rm m^2/(V\,s)}=2130\ {\rm cm^2/(V\,s)} .
\]

The trial envelope must itself be tested. With \(\ell=(\hbar^2/2m_zeF)^{1/3}\), the Schrödinger equation becomes the Airy equation, whose decaying solution is \({\rm Ai}(z/\ell+a_1)\). The wall requires \({\rm Ai}(a_1)=0\), so \(a_1=-2.338\) and \(E_1=2.338\,eF\ell\).

This level is 109.8 meV, and the trial energy is 116.3 meV, 6% higher. The Airy width, however, is 2.25 nm, so the trial width is 22.5% too large relative to it. The mobility of the triangular-well model is therefore 1740 cm²/(V s), not 2130.

The two errors differ for a reason. If \(\psi=\psi_1+\lambda\chi\), with \(\chi\) orthogonal to the ground state \(\psi_1\), the energy changes in order \(\lambda^2\). The integral \(\int\psi^4dz\) generally changes by \(4\lambda\int\psi_1^3\chi\,dz\), which is linear. A good variational energy does not ensure an equally good width.

### Are the collisions quasi-elastic?

The golden rule was integrated numerically with phonon energies, Bose factors and the overlap \(I(q_z)\) retained, using the trial envelope. To approach the elastic limit at fixed stiffness, \(u\) was divided by 30 and \(\rho\) multiplied by 900. At electron energies of 0.5, 1 and 3 \(k_BT\), the total rate and the mobility found from the momentum rate agreed with the formulas within 0.3%.

At the actual sound speed and \(E=2k_BT\), the total and momentum rates are both within 1% of the simple value. The mean phonon energy is 6.8 meV, against \(k_BT=25.9\) meV. The collision broadening \(\hbar/\tau\) is 2.9 meV, also well below \(k_BT\). Slower electrons deviate more, because emission is restricted: the rates are about 0.97 of the simple value at \(0.5k_BT\) and 0.79 at \(0.2k_BT\). Such electrons carry little of the current, so at room temperature these approximations are not the main concern.

### More than one subband

In the uniform field, the second level of the same valleys lies 82 meV above the first. The other four valleys have \(m_z=0.19\,m_0\), and their lowest level is 76 meV above the first. With a total density of \(4\times10^{12}\) cm⁻² and Fermi statistics, the lowest subband holds 72% of the electrons. The calculated mobility does not describe the other 28%. The electrons' own field, treated below, flattens the well away from the wall. At the same average field this brings the levels closer together and makes the share in the lowest subband smaller.

Scattering into the second subband also affects fast electrons in the first. The Airy states give \(W_{12}=5.95\) nm, so an open second subband adds a relative rate \(r=2.25/5.95=0.38\). For nondegenerate electrons, \(E(-\partial f_0/\partial E)\) gives mobility the weight \(xe^{-x}\), where \(x=E/k_BT\). With \(g=82.2/25.85\), the share above threshold is

\[
\int_g^\infty xe^{-x}dx=(1+g)e^{-g}=0.17 .
\]

The mobility ratio is \(1-0.17+0.17/(1+r)=0.95\). This channel costs about 5% in the lowest subband for nondegenerate electrons. At the density above, the Fermi level lies near the subband bottom, and Fermi weighting raises the cost to about 7%.

### The shape of the well and band

The field in a channel is not uniform, because electrons screen it from one another. Let \(N_d\) be the depletion charge per area divided by \(e\), \(N_s\) the electron sheet density, and \(\kappa_s=11.7\) the relative permittivity of silicon. Without image forces, the mean interaction energy of two electrons is \((e^2/\epsilon_0\kappa_sA)\langle\min(z,z')\rangle\), measured from the wall. The probability of lying beyond \(z=y/b\) is \(P=e^{-y}(1+y+y^2/2)\), and

\[
b\langle\min(z,z')\rangle=\int_0^\infty P^2dy
=\frac12+\frac12+\frac12+\frac38+\frac3{16}=\frac{33}{16}.
\]

The total energy counts each pair once. Per electron, the variational potential energy is thus

\[
\frac{e^2}{\epsilon_0\kappa_s}\left(\frac{3N_d}b+\frac{33N_s}{32b}\right)
=\frac{3e^2}{\epsilon_0\kappa_sb}\left(N_d+\frac{11}{32}N_s\right).
\]

Compared with \(3eF/b\), this replaces \(F\) by \(e(N_d+11N_s/32)/(\epsilon_0\kappa_s)\). If 0.5 MV/cm is the average field \(e(N_d+N_s/2)/(\epsilon_0\kappa_s)\), then \(N_d=1.23\times10^{12}\) cm⁻². With all electrons in the lowest subband, the trial width rises from 2.76 to 2.96 nm, which raises the trial-envelope mobility by 7%. The size depends on both assumptions. A self-consistent solution widens the Airy value of 2.25 nm to 2.50 nm with one subband, but only to 2.30 nm when all subbands are filled, and the lowest then holds 62% of the electrons.

The hard wall matters less. A grid calculation with a 3 eV barrier and oxide mass \(0.5\,m_0\) puts 0.07% of the probability in the barrier and leaves the width at 2.25 nm.

The departure of the band from a parabola has a larger effect than this penetration. Let \(E(1+\alpha E)=\hbar^2k^2/2m\), with \(\alpha=0.5\) eV⁻¹ and \(a=\alpha k_BT=0.013\). Both the density of states and the scattering rate acquire the factor \(1+2ax\), while \(v^2\) is proportional to \(x(1+ax)/(1+2ax)^2\). For nondegenerate electrons the mobility ratio is

\[
\frac{\int_0^\infty x(1+ax)(1+2ax)^{-2}e^{-x}dx}
{\int_0^\infty(1+2ax)e^{-x}dx}\simeq1-8a .
\]

The full integral gives 0.91, a 9% loss at fixed envelope when \(E\) counts only in-plane motion. The kinetic energy of confinement, 37 meV in the Airy state, also enters \(E(1+\alpha E)\) and raises the in-plane mass by a few percent; including it brings the ratio to about 0.85.

### What the single number D conceals

In silicon, a valley with its long axis along \(z\) shifts by \(\Xi_d\nabla\cdot\mathbf s+\Xi_u\partial_zs_z\). If \(\vartheta\) is the angle between \(\mathbf Q\) and \(z\), longitudinal waves couple through \(Q(\Xi_d+\Xi_u\cos^2\vartheta)\). The transverse wave polarized in the plane of \(\mathbf Q\) and \(z\) couples through \(Q\Xi_u\sin\vartheta\cos\vartheta\). In equipartition, each squared coupling is divided by \(Q^2\) and the square of its own sound speed. The equivalent potential is therefore

\[
D_{\rm eq}^2=\left\langle(\Xi_d+\Xi_u\cos^2\vartheta)^2
+\frac{u^2}{u_t^2}\Xi_u^2\sin^2\vartheta\cos^2\vartheta\right\rangle,
\]

where the average uses the weights \(|I(q_z)|^2\) and \(1-\cos\theta\).

For \(\Xi_d=1\) eV, \(\Xi_u=10\) eV and transverse speed \(u_t=5300\) m/s, \(D_{\rm eq}\) is 9.9, 8.7 and 7.8 eV at \(E=0.5\), 2 and 4 \(k_BT\). At \(2k_BT\), using 8.7 instead of 12 eV would lower the acoustic rate by a factor \((12/8.7)^2=1.9\). The fall with energy has a clear limit: a large in-plane momentum transfer turns \(\mathbf Q\) away from \(z\), and for \(\mathbf Q\) in the plane the coupling is just \(\Xi_d\). These values use the trial envelope; the Airy envelope gives 10.1, 9.1 and 8.3 eV. The trend also depends on \(\Xi_d\), which is poorly known: with \(\Xi_d=-11.7\) eV and \(\Xi_u=9\) eV, \(D_{\rm eq}\) rises with energy instead, through 9.0, 10.5 and 11.0 eV.

Screening raises a separate question about \(D\). A bare potential \(V_q\) moves electrons, whose Coulomb field opposes it. In linear response \(V_{\rm tot}=V_q-v_q\Pi V_{\rm tot}\), so \(V_{\rm tot}=V_q/(1+v_q\Pi)\). Here

\[
v_q=\frac{e^2}{2\epsilon_0\kappa_sq}\iint n(z)n(z')
\left[e^{-q|z-z'|}+\frac{\kappa_s-\kappa_i}{\kappa_s+\kappa_i}
e^{-q(z+z')}\right]dz\,dz',
\]

where \(\kappa_i\) is the insulator permittivity and the second term is the image charge. If all electrons occupy the lowest subband, \(N_s=(2m k_BT/\pi\hbar^2)\ln(1+e^\eta)\) gives \(\eta=0.50\) and the long-wave polarization

\[
\Pi=\frac{\partial N_s}{\partial E_F}=\frac{2m}{\pi\hbar^2}\,\frac1{1+e^{-\eta}} .
\]

Using this value at every \(q\) overstates screening, because the response weakens at short wavelength. It multiplies the acoustic mobility by 2.7 for \(\kappa_i=3.9\) and by 2.3 for \(\kappa_i=20\). These are estimates of size, not corrections to apply to any tabulated \(D\). A value fitted with the unscreened formula already contains some of this effect.

### Other phonons in a high-k stack

Acoustic scattering is one contribution to the resistance. A phonon of energy \(\hbar\omega_v=60\) meV can transfer an electron between the two equivalent valleys. Replacing \(DQ\) by a constant coupling \(D_v=10^9\) eV/cm in the golden rule gives

\[
\frac1{\tau_v}=\frac{mD_v^2}{2\hbar^2\rho\omega_vW}
\left[N_v+(N_v+1)\Theta(E-\hbar\omega_v)\right],
\]

where \(N_v\) is the Bose occupation and \(\Theta\) is one above the emission threshold and zero below it. With the same nondegenerate weight as before, this lowers the mobility to 0.79 of the acoustic value.

The high-k layer has polar vibrations whose electric field reaches the channel. Give it static and fast permittivities \(\kappa_0=20\) and \(\kappa_\infty=5\), and a transverse phonon of energy \(\hbar\omega_T=12\) meV. For a single oscillator, the interface mode satisfies

\[
\kappa_\infty+\frac{(\kappa_0-\kappa_\infty)\omega_T^2}{\omega_T^2-\omega^2}
=-\kappa_s,\qquad
\omega_R=\omega_T\sqrt{\frac{\kappa_0+\kappa_s}{\kappa_\infty+\kappa_s}},
\]

which gives \(\hbar\omega_R=16.5\) meV. A charge at the interface has self-energy \(e^2/[2\epsilon_0qA(\kappa_s+\kappa_i)]\) for each \(\mathbf q\). The slow lattice response lowers it by the difference between \(\kappa_i=\kappa_\infty\) and \(\kappa_0\). A linearly coupled oscillator lowers the energy by \(|M_0|^2/\hbar\omega_R\), hence

\[
|M_0|^2=\frac{\hbar\omega_Re^2}{2\epsilon_0qA}
\left(\frac1{\kappa_s+\kappa_\infty}-\frac1{\kappa_s+\kappa_0}\right).
\]

An interlayer of thickness \(d=0.7\) nm, given silicon's permittivity for simplicity, adds \(e^{-2qd}\). The envelope adds \(\left(\int ne^{-qz}dz\right)^2=(1+q/b)^{-6}\). At \(E=2k_BT\), the resulting momentum-loss rate is 1.6 times the acoustic rate. Screening by the channel and by a metal gate is omitted, so this is a rough size for the unscreened mechanism. A rate of this size cannot be dismissed without a calculation that includes the screening.

### The result beside a real channel

The inputs lie in the usual range for silicon devices, though \(D\) and the high-k parameters vary with the model and material. Measured electron mobilities in such channels at this field are roughly a few hundred cm²/(V s), well below the acoustic result of 1740. The assumption that fails most plainly is that acoustic phonons act alone. The remote-phonon ratio was found with the trial envelope. If its value at \(2k_BT\) held at all energies, it would divide the trial-envelope mobility of 2130 by 2.6, to about 800 cm²/(V s). The ratio in fact varies strongly with energy, so this is only a rough size. Intervalley scattering would lower it further, as would transfers into the fourfold valleys, interface roughness and charged defects, which are not estimated here. Channels on plain SiO₂, which lack this high-k mode, also lie far below 1740, so the remote phonon cannot be the whole cause of the shortfall.

The temperature of use matters too. With the envelope and \(D\) fixed, warming from 300 to 358 K lowers the trial-envelope mobility from 2130 to 1790 cm²/(V s), a loss of 16%. Weakening the confinement would raise the acoustic mobility as \(F^{-1/3}\) only while the lowest subband holds nearly all the electrons, which is not the case here. With all subbands of the uniform field filled at this density and the same \(D\), the acoustic mobility is about 1360 cm²/(V s) at 0.8 MV/cm and 1420 at 0.5 MV/cm, a gain of 4% where \(F^{-1/3}\) gives 17%. In the expressions above it also lowers the intervalley rate, through \(W\), and the remote-phonon coupling at each \(q\), through the envelope factor. Whether a device gains depends as well on carrier density and gate control, which are not treated here. The numerical output gives the remaining digits.

## Values computed for the example and the checks

```
Temperature: 300 K
Field: 0.5 MV/cm
In-plane mass: 0.19 m0
Confinement mass: 0.92 m0
Deformation potential: 12 eV
Density: 2330 kg/m^3
Longitudinal, transverse speed: 9000 and 5300 m/s
Electron density: 4 1e12 cm^-2
Thermal energy: 25.85 meV
Variational b: 1.935 nm^-1
Mean distance from interface 3/b: 1.55 nm
Effective width W: 2.756 nm
Relaxation time: 0.2302 ps
ACOUSTIC MOBILITY: 2131 cm2/Vs
Same mobility in SI: 0.2131 m2/Vs
Variational level: 116.3 meV
Airy level: 109.8 meV
Airy width: 2.25 nm
Mobility with Airy width: 1740 cm2/Vs
Effects left out (ratios are to the simple model)
Mean phonon energy at E=2kT: 6.788 meV
Total rate ratio, real phonon energy: 1.004
Momentum rate ratio, same: 1.002
Collision broadening hbar/tau: 2.859 meV
Reduced Fermi level, one subband: 0.5011
Share of electrons in lowest subband: 0.7172
Gap to second subband: 82.17 meV
Gap to fourfold valleys: 75.95 meV
Intersubband width W12: 5.953 nm
Mobility ratio, second subband open: 0.9523
Implied depletion density: 1.233 1e12 cm^-2
Width with electrons' own field: 2.961 nm
Probability inside 3 eV barrier: 0.0007461
Width with that barrier: 2.252 nm
Mobility ratio, nonparabolic 0.5/eV: 0.9061
Anisotropic Xi_d, Xi_u: 1 and 10 eV
Equivalent D at E=0.5kT: 9.897 eV
Equivalent D at E=2kT: 8.693 eV
Equivalent D at E=4kT: 7.831 eV
Screened mobility ratio, oxide eps 3.9: 2.683
Screened mobility ratio, oxide eps 20: 2.264
Intervalley phonon energy: 60 meV
Intervalley coupling: 1 1e9 eV/cm
Mobility ratio with intervalley phonon: 0.7875
High-k eps static, fast: 20 and 5
High-k transverse phonon: 12 meV
Interlayer thickness: 0.7 nm
Remote phonon energy: 16.53 meV
Remote/acoustic rate at E=2kT: 1.614
Acoustic mobility at 358 K: 1786 cm2/Vs
```
